# Parallel Conductance of Interface Traps at One Discrete Energy, part 1

(Sections cited here and not found follow in the second part.)

## First half: the traps and their conductance

Q: I am told that traps at an oxide–semiconductor interface show up as a conductance. A trap holds charge and passes no steady current. I would expect a capacitance and nothing else.

A: At zero frequency you would be right. Under an alternating voltage the traps fill and empty, and they need time to do so. If their charge lags behind the voltage, part of the current is in phase with the voltage, and that part is a conductance.

Take a metal–oxide–semiconductor capacitor on n-type material, biased so that the surface is depleted of electrons. Let \(\psi\) be the potential at the semiconductor surface relative to the bulk, negative in depletion. The interface has \(N_t\) traps per area, all at one energy \(E_t\), and a fraction \(f\) of them holds an electron. The elementary charge \(q\) is positive, and every capacitance and conductance below is per area.

Q: What makes \(f\) change?

A: Capture of electrons from the conduction band, and emission back into it. Capture needs a free electron and an empty trap. Emission needs a filled trap, and it finds nearly all band states empty if the electrons are nondegenerate. Hence

\[
\frac{df}{dt}=c_n n_s(1-f)-e_n f ,
\]

where \(n_s\) is the electron density at the surface, \(c_n\) the capture coefficient and \(e_n\) the emission rate of a filled trap.

Q: You have left out the valence band.

A: Yes, and in a wide-gap material that can be justified by a number. I shall use one example throughout, with rough typical values for SiO₂ on n-type 4H-SiC at 300 K. The traps lie 0.35 eV below the conduction band and the gap is 3.26 eV. If holes had the same capture constants and band density of states as electrons, the chance of a hole being emitted during one relaxation time of the trap would be about \(10^{-43}\). The assumed equality could be wrong by many powers of ten without changing the conclusion.

Q: Then you have two unknown constants, \(c_n\) and \(e_n\).

A: Equilibrium ties them together. At fixed bias no steady current crosses the oxide, so the Fermi level \(E_F\) is flat from the bulk to the interface. Capture and emission then balance:

\[
c_n n_{s0}(1-f_0)=e_n f_0
\quad\Rightarrow\quad
e_n=c_n n_{s0}\,\frac{1-f_0}{f_0}.
\]

The subscript 0 marks the steady state. The Fermi function gives

\[
f_0=\frac{1}{1+e^{(E_t-E_F)/kT}},
\qquad
\frac{1-f_0}{f_0}=e^{(E_t-E_F)/kT},
\]

and nondegenerate electrons have \(n_{s0}=N_C e^{-(E_C-E_F)/kT}\), with \(E_C\) the band edge at the surface and \(N_C\) the band's effective density of states. In the product, \(E_F\) cancels:

\[
e_n=c_n N_C\,e^{-(E_C-E_t)/kT}.
\]

Q: That is an equilibrium argument. Why may I keep the same \(e_n\) once a signal is applied?

A: Because the last expression contains neither \(E_F\) nor \(n_s\). It depends on the trap depth and the temperature. The depth stays fixed when the bands bend, since \(E_t\) and \(E_C\) at the surface move together. I do assume that the surface field leaves the emission rate unchanged.

Q: A filled trap may have several spin states. Does that spoil the Fermi function?

A: It shifts the level. If the filled trap has \(g\) times as many states as the empty one, then

\[
\frac{1-f_0}{f_0}=\frac1g\,e^{(E_t-E_F)/kT}=e^{(E_t-kT\ln g-E_F)/kT}.
\]

I let \(E_t\) stand for the shifted value \(E_t-kT\ln g\).

Q: Give me numbers for the rates.

A: The donor density is \(10^{16}\ \text{cm}^{-3}\), the surface potential is \(-0.17\) V and \(kT/q\) is 25.85 mV. With all donors ionized,

\[
n_{s0}=10^{16}\,e^{-0.17/0.02585}=1.39\times10^{13}\ \text{cm}^{-3}.
\]

The capture cross section is \(10^{-15}\ \text{cm}^2\) and the mean thermal speed is \(1.723\times10^{7}\) cm/s, so \(c_n=1.723\times10^{-8}\ \text{cm}^3/\text{s}\). The capture rate is \(c_nn_{s0}=2.40\times10^5\ \text{s}^{-1}\). With \(N_C=1.834\times10^{19}\ \text{cm}^{-3}\), the emission rate is

\[
e_n=1.723\times10^{-8}\times1.834\times10^{19}\times e^{-0.35/0.025852}\ \text{s}^{-1}
=4.17\times10^5\ \text{s}^{-1}.
\]

The balance condition then gives \(f_0=2.401/(2.401+4.168)=0.366\).

Q: Now apply the signal. What does it act on?

A: On the surface electron density. If the electrons stay in equilibrium with the bulk while \(\psi\) moves, then \(n_s=N_D e^{q\psi/kT}\), where \(N_D\) is the donor density. For a small change \(\delta\psi\),

\[
\delta n_s=\frac{dn_s}{d\psi}\,\delta\psi=n_{s0}\,\frac{q\,\delta\psi}{kT}.
\]

The sign is right: a more positive surface attracts electrons.

Q: That supposes the free electrons follow at once.

A: It does. In the bulk, charge relaxes in a time equal to permittivity times resistivity. Multiplied by the angular frequency of interest here, this time is \(4\times10^{-7}\). That covers the bulk. For the depletion layer I assume that electrons cross it fast enough to keep their Fermi level flat.

Q: Go on to the linear equation, and please do not skip the small terms.

A: Put \(f=f_0+\delta f\) and \(n_s=n_{s0}+\delta n_s\) into the rate equation:

\[
\frac{d\,\delta f}{dt}=c_n(n_{s0}+\delta n_s)(1-f_0-\delta f)-e_n(f_0+\delta f).
\]

Multiplying out gives

\[
\begin{aligned}
\frac{d\,\delta f}{dt}={}&\big[c_nn_{s0}(1-f_0)-e_nf_0\big]+c_n(1-f_0)\,\delta n_s\\
&-(c_nn_{s0}+e_n)\,\delta f-c_n\,\delta n_s\,\delta f .
\end{aligned}
\]

The square bracket vanishes by the balance condition. The last term is a product of two small quantities and is dropped, which requires \(|\delta\psi|\ll kT/q\).

For a signal varying as \(e^{i\omega t}\), the time derivative becomes a factor \(i\omega\):

\[
(i\omega+c_nn_{s0}+e_n)\,\delta f=c_n(1-f_0)\,n_{s0}\,\frac{q\,\delta\psi}{kT}.
\]

Q: So the relaxation rate is the sum of capture and emission?

A: Yes, since a disturbance in \(f\) decays through both. Insert \(e_n\) from the balance:

\[
\frac1\tau\equiv c_nn_{s0}+e_n
=c_nn_{s0}\left(1+\frac{1-f_0}{f_0}\right)
=\frac{c_nn_{s0}}{f_0}.
\]

Thus \(\tau=f_0/(c_nn_{s0})\). Multiply the equation for \(\delta f\) by \(\tau\) and use \(c_nn_{s0}\tau=f_0\):

\[
\delta f=\frac{f_0(1-f_0)}{1+i\omega\tau}\,\frac{q\,\delta\psi}{kT}.
\]

In the example \(1/\tau=(2.40+4.17)\times10^5\ \text{s}^{-1}=6.57\times10^5\ \text{s}^{-1}\), so \(\tau=1.52\ \mu\text{s}\).

Q: Turn that into a current. I want to see the sign.

A: When \(f\) rises, electrons travel from the bulk to the interface. Conventional current runs the other way, from the interface into the bulk, and equals \(qN_t\,df/dt\). The voltage across this path, interface relative to bulk, is \(\delta\psi\). Current and voltage are therefore counted in the usual sense for a passive element, and the admittance is

\[
Y_t=\frac{i\omega qN_t\,\delta f}{\delta\psi}
=\frac{i\omega C_{it}}{1+i\omega\tau},
\qquad
C_{it}=\frac{q^2N_t}{kT}\,f_0(1-f_0).
\]

It does not matter whether the traps are neutral when empty or when full, because the current depends on the change of charge alone.

Q: You have named a group of constants \(C_{it}\). Is it a capacitance in any independent sense?

A: It is the slope of the stored charge in equilibrium. At the surface \(E_t-E_F\) equals a constant minus \(q\psi\), so \(f_0=1/(1+Ae^{-q\psi/kT})\) with constant \(A\). Then

\[
\frac{df_0}{d\psi}
=\frac{q}{kT}\,\frac{Ae^{-q\psi/kT}}{(1+Ae^{-q\psi/kT})^2}
=\frac{q}{kT}\,f_0(1-f_0),
\]

because \(1-f_0=Ae^{-q\psi/kT}/(1+Ae^{-q\psi/kT})\). Hence \(C_{it}=qN_t\,df_0/d\psi\), the trap capacitance for a very slow signal.

Q: Then it changes with bias.

A: It does. The factor \(f_0(1-f_0)\) reaches its largest value, \(1/4\), when the Fermi level crosses the trap level, and it tends to zero when the traps are nearly all full or nearly all empty. With \(N_t=5\times10^{10}\ \text{cm}^{-2}\), the example gives

\[
C_{it}=\frac{(1.602\times10^{-19})(5\times10^{10})(0.3655)(0.6345)}{0.02585}\ \text{F/cm}^2
=71.9\ \text{nF/cm}^2 .
\]

One factor \(q\) has gone into writing \(kT/q\) in volts.

Q: Now separate the conductance.

A: Multiply numerator and denominator of \(Y_t\) by \(1-i\omega\tau\):

\[
Y_t=\frac{i\omega C_{it}(1-i\omega\tau)}{1+\omega^2\tau^2}
=\frac{\omega^2\tau C_{it}}{1+\omega^2\tau^2}
+i\omega\,\frac{C_{it}}{1+\omega^2\tau^2}.
\]

The real part is the parallel conductance \(G_p\). Dividing by \(\omega\),

\[
\frac{G_p}{\omega}=C_{it}\,\frac{\omega\tau}{1+\omega^2\tau^2}.
\]

The traps also add a parallel capacitance \(C_{it}/(1+\omega^2\tau^2)\), which disappears at high frequency.

Q: Why divide by \(\omega\)? It looks like a trick for producing a peak.

A: The peak does depend on it. \(G_p\) itself rises steadily with frequency towards \(C_{it}/\tau\). But \(G_p/\omega\) has a direct meaning. For \(\delta\psi=a\sin\omega t\), the current in phase is \(G_pa\sin\omega t\), and the energy lost per cycle and area is

\[
\int_0^{2\pi/\omega}G_pa^2\sin^2\omega t\,dt=\pi a^2\,\frac{G_p}{\omega}.
\]

So \(G_p/\omega\) measures the loss per cycle. This loss is the area of the loop traced by trap charge against potential. At low frequency the charge follows the potential and the loop closes up into a line. At high frequency the charge hardly moves and the loop is flat. The area is largest in between.

Q: Show me where, and how high.

A: Write \(x=\omega\tau\) and subtract the function from one half:

\[
\frac12-\frac{x}{1+x^2}
=\frac{1+x^2-2x}{2(1+x^2)}
=\frac{(1-x)^2}{2(1+x^2)}\ge0 .
\]

Equality requires \(x=1\). At fixed bias, where \(C_{it}\) and \(\tau\) are constants, the function therefore has a single highest point:

\[
\left(\frac{G_p}{\omega}\right)_{\max}=\frac{C_{it}}{2}
\quad\text{at}\quad \omega\tau=1 .
\]

In the example the peak is 35.9 nF/cm², at \(1/(2\pi\tau)=105\) kHz.

Q: How wide is it?

A: Half the peak height means \(x/(1+x^2)=1/4\), or \(x^2-4x+1=0\), with roots \(x=2\pm\sqrt3\), that is 0.268 and 3.73. The frequencies differ by a factor of about 14. Replacing \(x\) by \(1/x\) leaves \(x/(1+x^2)\) unchanged, so the curve is symmetric on a logarithmic frequency axis. At \(x=0.1\) and at \(x=10\) the example gives the same value, 7.1 nF/cm².

Q: All this rests on dropping the product \(\delta n_s\,\delta f\). Have you tried keeping it?

A: Yes. The full rate equation was integrated in time with a sinusoidal \(\psi\), and the periodic trap charge was resolved into a part in phase with the drive, which gives the capacitance, and a part a quarter cycle behind it, which gives \(G_p/\omega\). For an amplitude of \(0.003\,kT/q\), at three biases (\(-0.12\), \(-0.17\) and \(-0.22\) V) and at \(\omega\tau=0.2\), 1 and 5, the largest relative difference from the formulas was \(1.3\times10^{-6}\). A search for the maximum at \(-0.17\) V found \(\omega\tau=1.000\) and 35.93 nF/cm².

Larger signals do matter. At \(\omega\tau=1\), an amplitude of 10 mV at the surface lowers \(G_p/\omega\) by 0.7% relative to \(C_{it}/2\), and 25 mV lowers it by 4.5%.

## Second half: the measurement and the limits of the model

Q: Before I object further, state what we carry over.

A: At fixed bias, \(N_t\) traps per area at one energy have equilibrium occupancy \(f_0\), emission rate \(e_n\) and relaxation time \(\tau=f_0/(c_nn_{s0})\), where \(c_n\) is the capture coefficient and \(n_{s0}\) the surface electron density. For a small change of the surface potential \(\psi\), their charge responds with the complex capacitance \(C_{it}/(1+i\omega\tau)\), where \(C_{it}=q^2N_tf_0(1-f_0)/kT\). This gives \(G_p/\omega=C_{it}\,\omega\tau/(1+\omega^2\tau^2)\). In the example \(\psi=-0.17\) V, \(kT/q=25.85\) mV, \(f_0=0.366\), \(\tau=1.52\ \mu\text{s}\) and \(C_{it}=71.9\) nF/cm².

Q: My instrument is connected to the gate. It does not see \(\psi\).

A: Then the oxide and the depletion layer have to be included. Let \(Q_G\) be the gate charge, \(Q_s\) the space charge of the semiconductor and \(C_{ox}\) the oxide capacitance. The total charge is zero, and apart from constants \(Q_G=C_{ox}(V_G-\psi)\), with \(V_G\) the gate voltage. For small changes,

\[
\delta Q_G=-\delta Q_s+qN_t\,\delta f
=\left(C_D+\frac{C_{it}}{1+i\omega\tau}\right)\delta\psi,
\qquad C_D=-\frac{dQ_s}{d\psi}.
\]

The depletion capacitance \(C_D\) and the traps respond to the same \(\delta\psi\), and their charges add. That is why they are in parallel.

Q: Where does \(C_D\) come from?

A: From Poisson's equation. Let \(\phi(z)\) be the potential at depth \(z\), \(\varepsilon\) the semiconductor permittivity and \(N_D\) the density of ionized donors. With electrons following the potential,

\[
\frac{d^2\phi}{dz^2}=-\frac{qN_D}{\varepsilon}\left(1-e^{q\phi/kT}\right).
\]

Multiply by \(2\,d\phi/dz\) and integrate from the bulk, where \(\phi\) and its slope vanish, to the surface, where \(\phi=\psi\):

\[
\left(\frac{d\phi}{dz}\right)^2=\frac{2N_DkT}{\varepsilon}\left(e^{v}-v-1\right),
\qquad v=\frac{q\psi}{kT}.
\]

By Gauss's law the space charge is \(\varepsilon\) times the surface field. It is positive in depletion, where ionized donors are left behind:

\[
Q_s=\sqrt{2\varepsilon N_DkT\,(e^v-v-1)} .
\]

Differentiating \(Q_s^2\) gives \(2Q_s\,dQ_s/d\psi=2\varepsilon N_Dq(e^v-1)\), so

\[
C_D=\frac{\varepsilon qN_D(1-e^v)}{Q_s}.
\]

With a relative permittivity of 9.7, the example gives 69.0 nF/cm². The permittivity of 4H-SiC depends on direction. For a field along the c axis, as on the usual (0001) face, it is nearer 10.0 to 10.3, which would raise \(C_D\) to 70 or 71 nF/cm². The trap formula for \(G_p/\omega\) does not depend on this value. A 50 nm oxide of relative permittivity 3.9 gives \(C_{ox}=69.1\) nF/cm². That the two are nearly equal is an accident of the chosen values.

At fixed bias, traps at a single energy give a \(G_p/\omega\) that peaks at \(C_{it}/2\) when \(\omega\tau=1\), and they act in parallel with the depletion capacitance behind the oxide. It remains to recover \(G_p/\omega\) from a measurement at the gate, and to see how far the result holds when the bias is swept, the traps are spread in energy, the surface is nonuniform or the temperature is raised.

Numbers in the example were calculated in double precision.
